# Why hafnium columns hide oxygen in high-angle dark-field images: a numerical check

```python
"""
Does a Z^1.7 law explain why oxygen is hidden in HAADF images of hafnia?
Result under test: the Hf/O cross-section ratio R comes from screened nuclear
scattering, f(q) = 2*gamma*(Z - fx(q))/(a0*q^2), and changes with the detector.
In the [001] view of fluorite-type HfO2 an oxygen column is a separate image
maximum when 2*R*(u-1)*exp(-u) < 1, u = d^2/(2 s^2) > 2, where d is the projected
Hf-O distance and s the standard deviation of a Gaussian image kernel.
Z: nuclear charge number, fx: Fourier transform of the electron density,
q: momentum transfer / hbar (1/nm), gamma: Lorentz factor, a0: Bohr radius (nm).
The atoms are solved in Hartree atomic units, all imaging is in nm.
"""
import numpy as np
from scipy import constants as sc, fft as sfft
from scipy.linalg import eigh_tridiagonal
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.integrate import quad, simpson

A0 = sc.physical_constants["Bohr radius"][0] * 1e9
C_AU = 1 / sc.fine_structure
Z_HF, Z_O = 72, 8

# ---------- beam, detector and specimen (chosen inputs) ----------
VOLT = 200e3
CONV, INNER, OUTER = 0.025, 0.080, 0.200      # rad
CELL = 0.508                                  # nm, rough cubic parent cell
N_CELLS = 16                                  # cells along the beam
RMS = 0.007                                   # nm, rough thermal displacement
CURRENT, DWELL = 20e-12, 2e-6                 # A, s
rest = sc.m_e * sc.c**2
GAMMA = 1 + sc.e * VOLT / rest
LAM = 1e9 * sc.h / np.sqrt(2 * sc.m_e * sc.e * VOLT * (1 + sc.e * VOLT / (2 * rest)))
K = 2 * np.pi / LAM


# ---------- self-consistent spherical atoms ----------
def orbitals(r, h, rv, l, count, relativistic):
    """Lowest radial states on a logarithmic grid; squared vectors sum to 1."""
    rm = np.sqrt(r[1:] * r[:-1])
    vm = 0.5 * (rv[1:] + rv[:-1]) / rm
    v = rv / r
    if relativistic:                          # scalar ZORA kinetic energy
        km, kv = 1 / (1 - vm / (2 * C_AU**2)), 1 / (1 - v / (2 * C_AU**2))
    else:
        km, kv = np.ones_like(vm), np.ones_like(v)
    link = km * rm / (2 * h**2)
    diag = 0.5 * kv * l * (l + 1) * r + v * r**3
    diag[:-1] += link
    diag[1:] += link
    return eigh_tridiagonal(diag / r**3, -link / rm**3, select="i",
                            select_range=(0, count - 1))


def log_grid(z, n=1800):
    x = np.linspace(np.log(0.01 / z), np.log(40.0), n)
    return np.exp(x), x[1] - x[0]


def solve_atom(z, shells, relativistic=True):
    """Local-exchange atom: grid, step, electrons per point, r*V_electrostatic."""
    r, h = log_grid(z)
    rv = -(1 + (z - 1) * np.exp(-r * z**(1 / 3) / 0.885))
    for _ in range(250):
        p = np.zeros_like(r)
        for l, occ in shells.items():
            _, w = orbitals(r, h, rv, l, len(occ), relativistic)
            p += (w**2) @ np.array(occ, float)
        inside = np.cumsum(p) - p / 2
        pr = p / r
        outside = pr.sum() - np.cumsum(pr) + pr / 2
        r_ves = -z + inside + r * outside
        rho = p / (4 * np.pi * r**3 * h)
        new = r_ves - r * np.cbrt(3 * rho / np.pi)
        change = np.abs(new - rv).max()
        if change < 2e-4:
            break
        rv = rv + 0.3 * (new - rv)
    assert change < 2e-3, "atom not self-consistent"
    assert abs(p.sum() - z) < 1e-6
    return r, h, p, r_ves


# solver against the known one-electron energies, with and without relativity
r, h = log_grid(Z_HF)
bare = -Z_HF * np.ones_like(r)
e_nr = orbitals(r, h, bare, 0, 1, False)[0][0]
e_zora = orbitals(r, h, bare, 0, 1, True)[0][0]
e_dirac = C_AU**2 * (np.sqrt(1 - (Z_HF / C_AU)**2) - 1)
assert abs(e_nr / (-Z_HF**2 / 2) - 1) < 5e-3
assert abs(e_zora / (e_dirac / (1 + e_dirac / (2 * C_AU**2))) - 1) < 1e-2

HF_SHELLS = {0: [2] * 6, 1: [6] * 4, 2: [10, 10, 2], 3: [14]}
O_SHELLS = {0: [2, 2], 1: [4]}
atom_hf = solve_atom(Z_HF, HF_SHELLS)
atom_hf_nr = solve_atom(Z_HF, HF_SHELLS, False)
atom_o = solve_atom(Z_O, O_SHELLS)


def scattering_factor(atom):
    """Spline of f(q) in nm, q in 1/nm, from the electron density."""
    rad, _, p, _ = atom
    q = np.geomspace(0.5, 1700, 900)
    unscreened = (1 - np.sinc(np.outer(q * A0, rad) / np.pi)) @ p
    return CubicSpline(q, 2 * GAMMA * unscreened / (A0 * q**2))


f_hf, f_hf_nr, f_o = map(scattering_factor, (atom_hf, atom_hf_nr, atom_o))

# density formula against the Born integral over the electrostatic potential
for atom, f in ((atom_hf, f_hf), (atom_o, f_o)):
    rad, step, _, r_ves = atom
    for q in (100.0, 200.0):
        qa = q * A0
        born = -2 * np.sum(r_ves * np.sin(qa * rad) * rad) * step / qa
        assert abs(born * A0 * GAMMA / f(q) - 1) < 0.01


def sigma(f, inner=INNER, outer=OUTER):
    t = np.linspace(inner, outer, 401)
    return 2 * np.pi * simpson(f(2 * K * np.sin(t / 2))**2 * np.sin(t), x=t)


def ratio(inner):
    return sigma(f_hf, inner) / sigma(f_o, inner)


def exponent(value):
    return np.log(value) / np.log(Z_HF / Z_O)


power_ratio = (Z_HF / Z_O)**1.7
inner_list = np.array([0.040, 0.060, 0.080, 0.120])
ratios = np.array([ratio(t) for t in inner_list])
R = ratio(INNER)
assert np.all(np.diff(ratios) > 0) and ratios[-1] < (Z_HF / Z_O)**2
assert R > power_ratio
inner_42 = brentq(lambda t: ratio(t) - power_ratio, 0.012, 0.150)


# screened-Coulomb model: local exponent against quadrature of the potential
def kappa(z):
    return z**(1 / 3) / (0.885 * A0)


def yukawa_quad(z, q):
    kz = kappa(z)
    val = quad(lambda x: np.exp(-kz * x) * np.sin(q * x), 0, 30 / kz, limit=400)[0]
    return 2 * GAMMA * z * val / (A0 * q)


for z, q in ((20.0, 60.0), (60.0, 200.0)):
    up, down = yukawa_quad(z * 1.01, q), yukawa_quad(z / 1.01, q)
    numeric = 2 * np.log(up / down) / (2 * np.log(1.01))
    formula = 2 - 4 / 3 * kappa(z)**2 / (q**2 + kappa(z)**2)
    assert abs(numeric - formula) < 1e-3


def yukawa(z):
    return lambda q: 2 * GAMMA * z / (A0 * (q**2 + kappa(z)**2))


n_yukawa = exponent(sigma(yukawa(Z_HF)) / sigma(yukawa(Z_O)))
assert abs(n_yukawa - exponent(R)) < 0.15

# ---------- incoherent image of the [001] projection ----------
D_HFO = CELL * np.sqrt(2) / 4
TO_FWHM = 2 * np.sqrt(2 * np.log(2))
idx = np.arange(-8, 9) * CELL / 2
GX, GY = np.meshgrid(idx, idx)


def image(x, y, hf_weight, o_weight, fwhm):
    s2 = 2 * (fwhm / TO_FWHM)**2
    hf = np.exp(-((x - GX)**2 + (y - GY)**2) / s2).sum()
    ox = np.exp(-((x - GX - CELL / 4)**2 + (y - GY - CELL / 4)**2) / s2).sum()
    return hf_weight * hf + o_weight * ox


def curvature(fwhm, rr):
    """Discrete Laplacian at an oxygen column; negative means a maximum."""
    c, e = CELL / 4, 1e-3
    ring = sum(image(c + dx, c + dy, rr, 2, fwhm)
               for dx, dy in ((e, 0), (-e, 0), (0, e), (0, -e)))
    return (ring - 4 * image(c, c, rr, 2, fwhm)) / e**2


def threshold(rr):
    u = brentq(lambda v: 2 * rr * (v - 1) * np.exp(-v) - 1, 2, 40)
    return TO_FWHM * D_HFO / np.sqrt(2 * u)


for rr in (power_ratio, R, 81.0):
    full = brentq(curvature, 0.09, 0.16, args=(rr,))
    assert abs(full / threshold(rr) - 1) < 0.01
assert curvature(0.10, R) < 0 < curvature(0.13, R)      # same R, both outcomes
assert curvature(0.30, 1.5) < 0 < curvature(0.30, 3.0)  # contrast is needed too
peak_hf = image(0, 0, R, 2, 0.10)
peak_o = image(CELL / 4, CELL / 4, R, 2, 0.10)
tail_o = image(CELL / 4, CELL / 4, R, 0, 0.10)


# ---------- phase gratings and multislice ----------
class Grid:
    def __init__(self, box, n):
        self.box, self.n = box, n
        self.g = sfft.fftfreq(n, box / n)
        self.g2 = self.g[:, None]**2 + self.g[None, :]**2
        gr = np.sqrt(self.g2)
        self.band = (gr < n / (3 * box)).astype(np.float32)
        self.det = (gr * LAM >= np.sin(INNER)) & (gr * LAM <= np.sin(OUTER))
        q = np.clip(2 * np.pi * gr, 0.5, 1700)
        self.f = {"Hf": f_hf(q) * self.band, "O": f_o(q) * self.band}

    def transmission(self, element, xy):
        ex = np.exp(-2j * np.pi * np.outer(self.g, xy[:, 0]))
        ey = np.exp(-2j * np.pi * np.outer(self.g, xy[:, 1]))
        spec = ((ex @ ey.T) * self.f[element]).astype(np.complex64)
        phase = sfft.ifft2(spec).real * np.float32(LAM * self.n**2 / self.box**2)
        t = np.exp(1j * phase).astype(np.complex64)
        return sfft.ifft2(sfft.fft2(t) * self.band)


single = Grid(CELL, 384)
grating = {}
for el in ("Hf", "O"):
    t = single.transmission(el, np.array([[CELL / 2, CELL / 2]]))
    amp = sfft.fft2(t) / single.n**2
    grating[el] = (np.abs(amp)**2)[single.det].sum() * CELL**2
assert abs(grating["O"] / sigma(f_o) - 1) < 0.10        # weak scatterer: Born holds

grid = Grid(3 * CELL, 384)
assert grid.n / (3 * grid.box) * LAM > np.sin(OUTER)    # detector inside the band
four = [(.25, .25), (.75, .25), (.25, .75), (.75, .75)]
layers = [("Hf", [(0, 0), (.5, .5)]), ("O", four), ("Hf", [(.5, 0), (0, .5)]), ("O", four)]
sites = [(el, np.array([(i + x, j + y) for i in range(3) for j in range(3)
                        for x, y in xy]) * CELL) for el, xy in layers]
prop = (np.exp(-1j * np.pi * LAM * grid.g2 * CELL / 4) * grid.band).astype(np.complex64)


def probe(x, y):
    p = (np.sqrt(grid.g2) * LAM < CONV) * np.exp(
        -2j * np.pi * (grid.g[:, None] * x + grid.g[None, :] * y))
    return p / np.sqrt((np.abs(p)**2).sum())


rng = np.random.default_rng(7)
runs = []
for _ in range(2):
    # probe on Hf; probe on O; probe on the O site of a crystal without oxygen
    psi = np.array([probe(CELL, CELL), probe(1.25 * CELL, 1.25 * CELL),
                    probe(1.25 * CELL, 1.25 * CELL)]).astype(np.complex64)
    record = []
    for cell in range(1, N_CELLS + 1):
        for el, xy in sites:
            t = grid.transmission(el, xy + rng.normal(0, RMS, xy.shape))
            m = 3 if el == "Hf" else 2
            psi[:m] = sfft.fft2(sfft.ifft2(psi[:m]) * t)
            psi *= prop
        if cell in (4, N_CELLS):
            record.append([float((np.abs(w)**2)[grid.det].sum()) for w in psi])
    norms = (np.abs(psi)**2).sum(axis=(1, 2))
    assert np.all(norms < 1.02) and np.all(norms > 0.5)
    runs.append(record)
runs = np.array(runs)
thin, thick = runs.mean(axis=0)
excess_runs = runs[:, 1, 1] - runs[:, 1, 2]
assert thick[0] > thick[1] and thin[0] > thin[1]
density = np.pi * (CONV / LAM)**2                       # ideal probe peak, 1/nm^2
lin_hf, lin_o = sigma(f_hf) * density, 2 * sigma(f_o) * density   # per cell

# ---------- counting noise ----------
electrons = CURRENT * DWELL / sc.e
excess = thick[1] - thick[2]
snr = np.sqrt(electrons) * excess / np.sqrt(thick[1])
with_o = rng.poisson(electrons * thick[1], 400000)
without_o = rng.poisson(electrons * thick[2], 400000)
assert abs((with_o.mean() - without_o.mean()) / with_o.std() - snr) < 0.02
dwell_5 = 25 * thick[1] / excess**2 * sc.e / CURRENT

# ---------- printed numbers ----------
print(f"Beam: {VOLT/1e3:.0f} kV, wavelength {LAM*1e3:.4f} pm, gamma {GAMMA:.4f}")
print(f"Convergence {CONV*1e3:.0f} mrad, detector {INNER*1e3:.0f}-{OUTER*1e3:.0f} mrad")
print(f"Power law (72/8)^1.7 = {power_ratio:.2f}; unscreened (72/8)^2 = {(Z_HF/Z_O)**2:.0f}")
q80 = 2 * K * np.sin(INNER / 2)
print(f"q at inner edge: {q80:.1f} 1/nm")
for name, z, f in (("Hf", Z_HF, f_hf), ("O", Z_O, f_o)):
    eff = f(q80) * q80**2 * A0 / (2 * GAMMA)
    print(f"{name}: Z-fx at inner edge {eff:.2f}, fraction of Z {eff/z:.3f}")
print(f"sigma Hf {sigma(f_hf):.3e} nm^2, sigma O {sigma(f_o):.3e} nm^2")
for t, v in zip(inner_list, ratios):
    print(f"Inner angle {t*1e3:.0f} mrad: ratio R {v:.1f}, exponent {exponent(v):.3f}")
print(f"Inner angle where R in the Born approximation equals the power-law value: {inner_42*1e3:.1f} mrad")
print(f"Exponent of screened-Coulomb model, same detector: {n_yukawa:.3f}")
print(f"R with nonrelativistic Hf density: {sigma(f_hf_nr)/sigma(f_o):.1f}")
print(f"Phase-grating/Born cross-section: Hf {grating['Hf']/sigma(f_hf):.3f}, "
      f"O {grating['O']/sigma(f_o):.3f}")
print(f"Cell {CELL:.3f} nm, projected Hf-O distance {D_HFO:.4f} nm")
print(f"Linear column ratio R/2: {R/2:.1f}")
for rr in (power_ratio, R, 81.0):
    print(f"Threshold kernel FWHM for R = {rr:.1f}: {threshold(rr):.4f} nm")
print(f"Kernel 0.10 nm: O site/Hf peak {100*peak_o/peak_hf:.2f} %, "
      f"Hf tails alone {100*tail_o/peak_hf:.2f} %")
print(f"Curvature at O site (O atom peak = 1): FWHM 0.10 nm {curvature(0.10, R):.0f}, "
      f"0.13 nm {curvature(0.13, R):.0f} 1/nm^2")
print(f"Thermal rms displacement per axis: {RMS:.3f} nm")
print(f"Ideal probe peak density: {density:.1f} 1/nm^2")
for nc, fr in ((4, thin), (N_CELLS, thick)):
    print(f"Multislice, thickness {nc*CELL:.2f} nm, detected fraction of beam:")
    print(f"  on Hf {100*fr[0]:.2f} %, on O {100*fr[1]:.3f} %, "
          f"O site without oxygen {100*fr[2]:.3f} %")
    print(f"  linear estimate: Hf column {100*nc*lin_hf:.2f} %, O column {100*nc*lin_o:.3f} %")
    print(f"  Hf site/O site brightness {fr[0]/fr[1]:.2f}")
print(f"Oxygen excess at full thickness, two phonon runs: "
      f"{100*excess_runs[0]:.3f} %, {100*excess_runs[1]:.3f} %")
print(f"Current {CURRENT*1e12:.0f} pA, dwell {DWELL*1e6:.1f} us: {electrons:.0f} electrons")
print(f"Counts per pixel: Hf {electrons*thick[0]:.1f}, O site {electrons*thick[1]:.2f}, "
      f"oxygen excess {electrons*excess:.2f}")
print(f"Signal-to-noise of oxygen excess: {snr:.2f}")
print(f"Dwell time for signal-to-noise 5: {dwell_5*1e6:.1f} us")
print("ALL CHECKS PASSED")
```

It prints:

```
Beam: 200 kV, wavelength 2.5079 pm, gamma 1.3914
Convergence 25 mrad, detector 80-200 mrad
Power law (72/8)^1.7 = 41.90; unscreened (72/8)^2 = 81
q at inner edge: 200.4 1/nm
Hf: Z-fx at inner edge 55.81, fraction of Z 0.775
O: Z-fx at inner edge 7.08, fraction of Z 0.885
sigma Hf 1.038e-04 nm^2, sigma O 1.593e-06 nm^2
Inner angle 40 mrad: ratio R 55.6, exponent 1.829
Inner angle 60 mrad: ratio R 62.8, exponent 1.884
Inner angle 80 mrad: ratio R 65.1, exponent 1.901
Inner angle 120 mrad: ratio R 68.1, exponent 1.921
Inner angle where R in the Born approximation equals the power-law value: 23.5 mrad
Exponent of screened-Coulomb model, same detector: 1.928
R with nonrelativistic Hf density: 66.3
Phase-grating/Born cross-section: Hf 0.778, O 0.990
Cell 0.508 nm, projected Hf-O distance 0.1796 nm
Linear column ratio R/2: 32.6
Threshold kernel FWHM for R = 41.9: 0.1216 nm
Threshold kernel FWHM for R = 65.1: 0.1165 nm
Threshold kernel FWHM for R = 81.0: 0.1142 nm
Kernel 0.10 nm: O site/Hf peak 3.12 %, Hf tails alone 0.05 %
Curvature at O site (O atom peak = 1): FWHM 0.10 nm -1918, 0.13 nm 2381 1/nm^2
Thermal rms displacement per axis: 0.007 nm
Ideal probe peak density: 312.2 1/nm^2
Multislice, thickness 2.03 nm, detected fraction of beam:
  on Hf 13.49 %, on O 0.522 %, O site without oxygen 0.103 %
  linear estimate: Hf column 12.96 %, O column 0.398 %
  Hf site/O site brightness 25.83
Multislice, thickness 8.13 nm, detected fraction of beam:
  on Hf 27.12 %, on O 1.672 %, O site without oxygen 1.060 %
  linear estimate: Hf column 51.84 %, O column 1.592 %
  Hf site/O site brightness 16.22
Oxygen excess at full thickness, two phonon runs: 0.761 %, 0.462 %
Current 20 pA, dwell 2.0 us: 250 electrons
Counts per pixel: Hf 67.7, O site 4.17, oxygen excess 1.53
Signal-to-noise of oxygen excess: 0.75
Dwell time for signal-to-noise 5: 89.5 us
ALL CHECKS PASSED
```
